# Joule heating of a lumped wire under current and voltage bias: a numerical check

```python
"""Joule heating of a lumped wire whose resistivity rises linearly with temperature.

Result under test: at constant current the steady temperature rise diverges at
    I_c = sqrt(G / (alpha * R0)),
while at constant voltage a finite, stable steady state exists for every voltage.

Symbols: G heat loss per kelvin, R0 resistance at ambient temperature,
alpha relative resistance slope at ambient, C heat capacity, tau = C/G,
rise = wire temperature minus ambient, x = current / I_c.
The numerical side uses only the raw power balance of the wire.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Model inputs (SI units)
LENGTH, WIDTH, THICK = 20e-6, 100e-9, 50e-9
RHO_REF, ALPHA, T_REF = 5e-8, 0.002, 300.0
LOSS_PER_LENGTH, HEAT_PER_VOLUME = 1.0, 2.5e6
AREA = WIDTH * THICK


def resistance(temp, length=LENGTH):
    return RHO_REF * (1 + ALPHA * (temp - T_REF)) * length / AREA


def fixed_current(current):
    return lambda res: current**2 * res


def fixed_voltage(voltage):
    return lambda res: voltage**2 / res


def real_source(voltage, series):
    return lambda res: (voltage / (res + series))**2 * res


def warming_rate(temp, power, ambient=T_REF, length=LENGTH):
    """dT/dt from heating minus loss."""
    net = power(resistance(temp, length)) - LOSS_PER_LENGTH * length * (temp - ambient)
    return net / (HEAT_PER_VOLUME * AREA * length)


def steady_rise(power):
    """Root of the raw power balance."""
    root = brentq(lambda rise: warming_rate(T_REF + rise, power), 0.0, 1e7,
                  xtol=1e-11, rtol=1e-14, maxiter=500)
    return root


def evolve(power, start, duration, ambient=T_REF, length=LENGTH):
    sol = solve_ivp(lambda t, y: [warming_rate(y[0], power, ambient, length)],
                    (0, duration), [start], method="DOP853", rtol=1e-12, atol=1e-11)
    assert sol.success
    return sol.y[0, -1]


R0 = resistance(T_REF)
G = LOSS_PER_LENGTH * LENGTH
C = HEAT_PER_VOLUME * AREA * LENGTH
tau = C / G
I_c = np.sqrt(G / (ALPHA * R0))


# Threshold found dynamically: warming neither slows nor accelerates there
def threshold(ambient, length):
    def change(current):
        power = fixed_current(current)
        end = evolve(power, ambient, tau, ambient, length)
        first = warming_rate(ambient, power, ambient, length)
        return warming_rate(end, power, ambient, length) / first - 1
    return brentq(change, 1e-3, 2e-2, xtol=1e-12)


I_c_dynamic = threshold(T_REF, LENGTH)
I_c_warm = threshold(350.0, LENGTH)
I_c_long = threshold(T_REF, 3 * LENGTH)
for found in (I_c_dynamic, I_c_warm, I_c_long):
    assert abs(found / I_c - 1) < 1e-6
assert abs(np.sqrt(LOSS_PER_LENGTH * AREA / (RHO_REF * ALPHA)) / I_c_long - 1) < 1e-6

# Steady rise at fixed current, and absence of a steady state above I_c
fractions = (0.3, 0.6, 0.9, 0.99)
rises = [steady_rise(fixed_current(x * I_c)) for x in fractions]
for x, rise in zip(fractions, rises):
    assert abs(ALPHA * rise / (x**2 / (1 - x**2)) - 1) < 1e-8
scan = np.concatenate(([0.0], np.logspace(-3, 8, 4000)))
assert np.all(warming_rate(T_REF + scan, fixed_current(1.0001 * I_c)) > 0)

# Linear warming exactly at the threshold; runaway time above it
linear_rate = (evolve(fixed_current(I_c), T_REF, 5 * tau) - T_REF) / (5 * tau)
assert abs(linear_rate * ALPHA * tau - 1) < 1e-7
x_over, hot = 1.1, 1000.0
excess = x_over**2 - 1
runaway_time = tau / excess * np.log(1 + ALPHA * hot * excess / x_over**2)
reached = evolve(fixed_current(x_over * I_c), T_REF, runaway_time) - T_REF
assert abs(reached / hot - 1) < 1e-7


# Fixed voltage: closed form, bounded current, linear growth at large voltage
def voltage_rise(voltage):
    return (-1 + np.sqrt(1 + 4 * ALPHA * voltage**2 / (R0 * G))) / (2 * ALPHA)


for v in (0.1, 0.5, 1.1, 3.0, 30.0, 1000.0):
    voltage = v * I_c * R0
    rise = steady_rise(fixed_voltage(voltage))
    assert abs(voltage_rise(voltage) / rise - 1) < 1e-7
    assert voltage / resistance(T_REF + rise) < I_c
    slopes = warming_rate(T_REF + scan, fixed_voltage(voltage))
    assert np.count_nonzero(np.diff(np.sign(slopes))) == 1
assert abs(rise * np.sqrt(ALPHA * R0 * G) / voltage - 1) < 1e-3

# One operating point seen by both sources: relaxation and sensitivity
x_op = 0.6
I_op = x_op * I_c
rise_op = steady_rise(fixed_current(I_op))
R_op = resistance(T_REF + rise_op)
V_op = I_op * R_op
assert abs(steady_rise(fixed_voltage(V_op)) / rise_op - 1) < 1e-9


def relaxation_rate(power):
    base, kick, duration = T_REF + steady_rise(power), 0.01, 0.5 * tau
    return np.log(kick / (evolve(power, base + kick, duration) - base)) / duration


rate_current = relaxation_rate(fixed_current(I_op))
rate_voltage = relaxation_rate(fixed_voltage(V_op))
assert abs(rate_current * tau / (1 - x_op**2) - 1) < 1e-4
assert abs(rate_voltage * tau / (1 + x_op**2) - 1) < 1e-4
for ratio in (0.3, 1.0, 8.0):
    series = ratio * R_op
    rate = relaxation_rate(real_source(I_op * (R_op + series), series))
    feedback = x_op**2 * (series - R_op) / (series + R_op)
    assert abs(rate * tau / (1 - feedback) - 1) < 1e-4


def sensitivity(source, value):
    step = 1e-4
    up = steady_rise(source(value * np.exp(step)))
    down = steady_rise(source(value * np.exp(-step)))
    return np.log(up / down) / (2 * step)


sens_current = sensitivity(fixed_current, I_op)
sens_voltage = sensitivity(fixed_voltage, V_op)
a = ALPHA * rise_op
assert abs(sens_current / (2 * (1 + a)) - 1) < 1e-5
assert abs(sens_voltage / (2 * (1 + a) / (1 + 2 * a)) - 1) < 1e-5
rise_current_up = steady_rise(fixed_current(1.1 * I_op))
rise_voltage_up = steady_rise(fixed_voltage(1.1 * V_op))

# Real source: exactly one steady state, whatever the series resistance
for s in (0.1, 1.0, 10.0, 100.0, 1000.0):
    for start in (0.2, 0.9, 1.0, 1.1, 3.0):
        power = real_source(start * I_c * R0 * (1 + s), s * R0)
        signs = np.sign(warming_rate(T_REF + scan, power))
        assert signs[0] > 0 and signs[-1] < 0
        assert np.count_nonzero(np.diff(signs)) == 1

# Current allowed for a chosen rise
allowed = 200.0
I_allowed = I_c * np.sqrt(ALPHA * allowed / (1 + ALPHA * allowed))
assert abs(steady_rise(fixed_current(I_allowed)) / allowed - 1) < 1e-8

# Cold wire started at 1.1 I_c with a fixed voltage
V_start = x_over * I_c * R0
rise_start = steady_rise(fixed_voltage(V_start))
I_final = V_start / resistance(T_REF + rise_start)
settled = evolve(fixed_voltage(V_start), T_REF, 20 * tau) - T_REF
assert abs(settled / rise_start - 1) < 1e-7

print(f"Length {LENGTH*1e6:.0f} um, width {WIDTH*1e9:.0f} nm, thickness {THICK*1e9:.0f} nm")
print(f"Resistivity at ambient: {RHO_REF:.1e} ohm m")
print(f"Relative resistance slope alpha: {ALPHA:.3f} 1/K")
print(f"Ambient temperature: {T_REF:.0f} K")
print(f"Heat loss per length: {LOSS_PER_LENGTH:.1f} W/(m K)")
print(f"Heat capacity per volume: {HEAT_PER_VOLUME:.1e} J/(m^3 K)")
print(f"Cross-section: {AREA:.1e} m^2")
print(f"Resistance at ambient R0: {R0:.1f} ohm")
print(f"Resistance slope alpha*R0: {ALPHA*R0:.3f} ohm/K")
print(f"Heat loss G: {G*1e6:.1f} uW/K")
print(f"Heat capacity C: {C*1e12:.3f} pJ/K")
print(f"Thermal time tau: {tau*1e9:.2f} ns")
print(f"Threshold current I_c, formula: {I_c*1e3:.4f} mA")
print(f"Threshold current, from dynamics: {I_c_dynamic*1e3:.4f} mA")
print(f"Same, ambient 350 K: {I_c_warm*1e3:.4f} mA")
print(f"Same, wire three times longer: {I_c_long*1e3:.4f} mA")
print(f"Threshold current density: {I_c/AREA:.3e} A/m^2")
for x, rise in zip(fractions, rises):
    print(f"Fixed current {x:.2f} I_c = {x*I_c*1e3:.3f} mA: rise {rise:.1f} K")
print(f"Current for a rise of {allowed:.0f} K: {I_allowed*1e3:.3f} mA = {I_allowed/I_c:.3f} I_c")
print(f"Common point: current {I_op*1e3:.3f} mA, voltage {V_op:.4f} V")
print(f"Common point: resistance {R_op:.1f} ohm, rise {rise_op:.1f} K")
print(f"Relaxation time there, fixed current: {1e9/rate_current:.2f} ns")
print(f"Relaxation time there, fixed voltage: {1e9/rate_voltage:.2f} ns")
print(f"Sensitivity dln(rise)/dln(I): {sens_current:.3f} (no unit)")
print(f"Sensitivity dln(rise)/dln(V): {sens_voltage:.3f} (no unit)")
print(f"Rise after 10% more current: {rise_current_up:.1f} K")
print(f"Rise after 10% more voltage: {rise_voltage_up:.1f} K")
print(f"Warming rate at exactly I_c: {linear_rate*1e-9:.2f} K/ns")
print(f"Cold start at {x_over:.1f} I_c: current {x_over*I_c*1e3:.3f} mA, voltage {V_start:.4f} V")
print(f"Fixed current: time to a rise of {hot:.0f} K: {runaway_time*1e9:.2f} ns")
print(f"Fixed voltage: final rise {rise_start:.1f} K, final current {I_final*1e3:.3f} mA")
for s in (1.0, 10.0, 100.0):
    V_source = x_over * I_c * R0 * (1 + s)
    rise = steady_rise(real_source(V_source, s * R0))
    print(f"Series resistance {s:.0f} R0, source {V_source:.2f} V: final rise {rise:.0f} K")
print("all good")
```

Output:

```
Length 20 um, width 100 nm, thickness 50 nm
Resistivity at ambient: 5.0e-08 ohm m
Relative resistance slope alpha: 0.002 1/K
Ambient temperature: 300 K
Heat loss per length: 1.0 W/(m K)
Heat capacity per volume: 2.5e+06 J/(m^3 K)
Cross-section: 5.0e-15 m^2
Resistance at ambient R0: 200.0 ohm
Resistance slope alpha*R0: 0.400 ohm/K
Heat loss G: 20.0 uW/K
Heat capacity C: 0.250 pJ/K
Thermal time tau: 12.50 ns
Threshold current I_c, formula: 7.0711 mA
Threshold current, from dynamics: 7.0711 mA
Same, ambient 350 K: 7.0711 mA
Same, wire three times longer: 7.0711 mA
Threshold current density: 1.414e+12 A/m^2
Fixed current 0.30 I_c = 2.121 mA: rise 49.5 K
Fixed current 0.60 I_c = 4.243 mA: rise 281.2 K
Fixed current 0.90 I_c = 6.364 mA: rise 2131.6 K
Fixed current 0.99 I_c = 7.000 mA: rise 24625.6 K
Current for a rise of 200 K: 3.780 mA = 0.535 I_c
Common point: current 4.243 mA, voltage 1.3258 V
Common point: resistance 312.5 ohm, rise 281.2 K
Relaxation time there, fixed current: 19.53 ns
Relaxation time there, fixed voltage: 9.19 ns
Sensitivity dln(rise)/dln(I): 3.125 (no unit)
Sensitivity dln(rise)/dln(V): 1.471 (no unit)
Rise after 10% more current: 385.9 K
Rise after 10% more voltage: 323.0 K
Warming rate at exactly I_c: 40.00 K/ns
Cold start at 1.1 I_c: current 7.778 mA, voltage 1.5556 V
Fixed current: time to a rise of 1000 K: 17.74 ns
Fixed voltage: final rise 354.2 K, final current 4.553 mA
Series resistance 1 R0, source 3.11 V: final rise 532 K
Series resistance 10 R0, source 17.11 V: final rise 1491 K
Series resistance 100 R0, source 157.12 V: final rise 7000 K
all good
```
